# What does a straight Arrhenius plot say about a precursor's decomposition?: verification in Python

```python
# Result under test: a straight Arrhenius plot does not prove one elementary step.
# For forms j in fast equilibrium (enthalpy H_j, entropy S_j) and channels
# k_i = A_i exp(-beta E_i), with beta = 1/(R T), the observed rate k obeys
#   E_app = -dln k/dbeta = <H+E>_flux - <H>_population
#   c = d2 ln k/dbeta2 = Var_flux(H+E) - Var_population(H).
# Energies are in kJ/mol, entropies in kJ/(mol K), rates in 1/s.
# A model is (list of forms (H, S), list of channels (form index, A, E)).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import gammaincc, gammaln
from scipy.stats import norm

R = const.R / 1000
mp.mp.dps = 50
H_OPEN, S_OPEN = 60.0, 0.070
A_ELIM, E_ELIM = 1e13, 180.0
A_HOM, E_HOM = 1e16, 220.0
T_LOW, T_HIGH, N = 660.0, 740.0, 9
SIGMA = 0.05

channels_only = ([(0, 0)], [(0, A_ELIM, E_ELIM), (0, A_HOM, E_HOM)])
equilibrium_only = ([(0, 0), (H_OPEN, S_OPEN)], [(1, A_ELIM, E_ELIM)])
combined = ([(0, 0), (H_OPEN, S_OPEN)],
            [(1, A_ELIM, E_ELIM), (1, A_HOM, E_HOM)])


def populations(beta, forms):
    weights = np.array([np.exp(S / R - beta * H) for H, S in forms])
    return weights / weights.sum()


def log_rate(beta, model):
    forms, channels = model
    p = populations(beta, forms)
    return np.log(sum(p[j] * A * np.exp(-beta * E) for j, A, E in channels))


def energy_and_curvature(beta, model):
    """Apparent energy and curvature from flux and population averages."""
    forms, channels = model
    p = populations(beta, forms)
    H = np.array([f[0] for f in forms])
    flux = np.array([p[j] * A * np.exp(-beta * E) for j, A, E in channels])
    flux /= flux.sum()
    top = np.array([H[j] + E for j, A, E in channels])
    mean_top, mean_H = flux @ top, p @ H
    return (mean_top - mean_H,
            flux @ (top - mean_top)**2 - p @ (H - mean_H)**2)


def log_slow_eigenvalue(beta, model, exchange=mp.mpf(10)**12):
    """Slowest decay of the full kinetic matrix, in high precision."""
    forms, channels = model
    n = len(forms)
    w = [mp.exp(mp.mpf(S) / R - beta * H) for H, S in forms]
    total = mp.fsum(w)
    M = mp.matrix(n, n)
    for i in range(n):
        for j in range(n):
            M[i, j] = exchange * w[i] / total
        M[i, i] -= exchange
    for j, A, E in channels:
        M[j, j] -= A * mp.exp(-beta * E)
    values = mp.eig(M, left=False, right=False)
    return mp.log(min(-mp.re(v) for v in values))


def line_fit(betas, values):
    """Return energy, log intercept, residuals and 1 - R^2."""
    centre = betas.mean()
    slope, level = np.polyfit(betas - centre, values, 1)
    residuals = values - level - slope * (betas - centre)
    missing = (residuals**2).sum() / ((values - values.mean())**2).sum()
    return -slope, level - slope * centre, residuals, missing


beta_cold, beta_hot = 1 / (R * T_LOW), 1 / (R * T_HIGH)
betas = np.linspace(beta_hot, beta_cold, N)
beta_mid, half = betas.mean(), (beta_cold - beta_hot) / 2
T_mid = 1 / (R * beta_mid)

# Averages against numerical derivatives of the full kinetic matrix
three_forms = ([(0, 0), (60, 0.07), (25, 0.03)],
               [(1, 1e13, 180), (1, 1e16, 220), (2, 1e14, 215)])
d = mp.mpf(10)**-5
for model in (equilibrium_only, combined, three_forms):
    b = mp.mpf(float(beta_mid))
    lo, mid, hi = [log_slow_eigenvalue(b + q * d, model) for q in (-1, 0, 1)]
    E_app, c = energy_and_curvature(beta_mid, model)
    assert abs(float(-(hi - lo) / (2 * d)) - E_app) < 1e-3
    assert abs(float((hi - 2 * mid + lo) / d**2) - c) < 0.05
    assert abs(float(mid) - log_rate(beta_mid, model)) < 1e-6
step = 1e-4
f = [log_rate(beta_mid + q * step, channels_only) for q in (-1, 0, 1)]
E_app, c = energy_and_curvature(beta_mid, channels_only)
assert abs((f[0] - f[2]) / (2 * step) - E_app) < 1e-2
assert abs((f[0] - 2 * f[1] + f[2]) / step**2 - c) < 0.1

# Composite mechanisms with exactly or almost straight plots, over a wide temperature range
wide = np.linspace(1 / (R * 1000), 1 / (R * 500), N)
equal_E = ([(0, 0)], [(0, 1e13, 200), (0, 1e15, 200)])
rare_open = ([(0, 0), (60, -0.10)], [(1, 1e13, 180)])
for model, expected in ((equal_E, 200), (rare_open, 240)):
    E_fit, _, res, _ = line_fit(wide, np.array([log_rate(x, model) for x in wide]))
    assert abs(E_fit - expected) < 0.01 and abs(res).max() < 1e-3


# Closed and open form: exact two-form kinetics, open form decays at rate 1
def two_form_matrix(exchange, theta):
    p = np.array([1 - theta, theta])
    M = exchange * (np.outer(p, np.ones(2)) - np.eye(2))
    M[1, 1] -= 1
    return M, p


theta_t, s_t = 0.3, 200.0
M, p = two_form_matrix(s_t, theta_t)
slow = min(-np.linalg.eigvals(M).real)
assert abs((1 - slow / theta_t) / ((1 - theta_t) / s_t) - 1) < 0.03
fast_part = 1 - (expm(M) @ p).sum() * np.exp(slow)
assert abs(fast_part / (theta_t * (1 - theta_t) / s_t**2) - 1) < 0.03
M, p = two_form_matrix(1e-3, theta_t)
assert abs(min(-np.linalg.eigvals(M).real) / (1e-3 * theta_t) - 1) < 0.01

# Visibility of curvature in a straight-line fit, and extrapolation
results = {}
for name, model in (("channels", channels_only), ("pre-eq", equilibrium_only),
                    ("both", combined)):
    y = np.array([log_rate(x, model) for x in betas])
    E_fit, lnA, res, missing = line_fit(betas, y)
    E_app, c = energy_and_curvature(beta_mid, model)
    ratios = [np.exp(lnA - E_fit / (R * T) - log_rate(1 / (R * T), model))
              for T in (500.0, 1000.0)]
    results[name] = (E_app, c, E_fit, lnA / np.log(10), abs(res).max(),
                     missing, ratios)
    assert abs(E_fit / E_app - 1) < 0.01
    if name != "both":
        end = c * half**2 * (N - 2) / (3 * (N - 1))
        loss = c**2 * half**2 * (N**2 - 4) / (15 * E_app**2 * (N - 1)**2)
        assert abs((res[0] + res[-1]) / 2 / end - 1) < 0.05
        assert abs(missing / loss - 1) < 0.05
assert max(results["channels"][6]) < 1 < min(results["pre-eq"][6])


# Detecting curvature of the two-channel model in noisy data
def spread_sum(h):
    return 4 * h**4 * N * (N + 1) * (N**2 - 4) / (45 * (N - 1)**3)


def curvature_signal(h):
    x = np.linspace(-h, h, N)
    y = np.array([log_rate(beta_mid + q, channels_only) for q in x])
    return np.polyfit(x, y, 2)[0] * np.sqrt(spread_sum(h)) / SIGMA


z_window = curvature_signal(half)
c_channels = results["channels"][1]
assert abs(z_window / (c_channels * np.sqrt(spread_sum(half)) / (2 * SIGMA))
           - 1) < 0.05
half_needed = brentq(lambda h: curvature_signal(h) - 3, 0.005, 0.08)
T_need = [1 / (R * (beta_mid + q * half_needed)) for q in (1, -1)]
k_need = [np.exp(log_rate(1 / (R * T), channels_only)) for T in T_need]
rng = np.random.default_rng(7)
caught = []
for h in (half, half_needed):
    x = np.linspace(-h, h, N)
    y = np.array([log_rate(beta_mid + q, channels_only) for q in x])
    noisy = y[:, None] + SIGMA * rng.standard_normal((N, 20000))
    z = np.polyfit(x, noisy, 2)[0] * np.sqrt(spread_sum(h)) / SIGMA
    caught.append((abs(z) > 1.96).mean())
    z0 = curvature_signal(h)
    assert abs(caught[-1] - norm.cdf(z0 - 1.96) - norm.cdf(-z0 - 1.96)) < 0.015

# Product ratio of the two channels, with the same scatter in its logarithm
x = betas - beta_mid
log_ratio = np.log(A_HOM / A_ELIM) - betas * (E_HOM - E_ELIM)
slopes = np.polyfit(x, log_ratio[:, None]
                    + SIGMA * rng.standard_normal((N, 20000)), 1)[0]
slope_error = SIGMA / np.sqrt((x**2).sum())
assert abs(slopes.std() / slope_error - 1) < 0.03
z_products = (E_HOM - E_ELIM) / slope_error
ratio_change = np.exp(log_ratio[0] - log_ratio[-1])

# Neglected effects, with rough sizes for a 27-atom gallium alkyl in nitrogen
PRESSURE, DIAMETER, EFFICIENCY = 76.0, 0.6e-9, 0.2
MASS, MASS_GAS, MODES, TUBE = 186.0, 28.0, 38, 0.01
DCP, WAVENUMBER = 0.020, 1000.0
reduced = MASS * MASS_GAS / (MASS + MASS_GAS) * const.atomic_mass


def gas_density(T):
    return PRESSURE * const.torr / (const.k * T)


def mean_speed(T, mass):
    return np.sqrt(8 * const.k * T / (np.pi * mass))


def falloff(A_over_collisions, b, s):
    """Kassel ratio of the rate to its high-pressure limit."""
    e = np.linspace(0, 200, 4001)[1:]
    density = np.exp((s - 1) * np.log(e) - e - gammaln(s))
    return (density / (1 + A_over_collisions * (e / (e + b))**(s - 1))).sum() \
        * (e[1] - e[0])


low_limit = 1e-15 * np.exp(10) * gammaincc(6, 10)
assert abs(falloff(1e15, 10.0, 6) / low_limit - 1) < 0.03
assert abs(falloff(1e-9, 10.0, 6) - 1) < 1e-6


def log_corrected(beta, effects):
    T = 1 / (R * beta)
    lnK = S_OPEN / R - beta * H_OPEN
    if "heat capacity" in effects:
        lnK += DCP / R * (np.log(T / 700) - 1 + 700 / T)
    rates = [A_ELIM * np.exp(-beta * E_ELIM), A_HOM * np.exp(-beta * E_HOM)]
    if "tunnelling" in effects:
        u = const.h * const.c * 100 * WAVENUMBER / (const.k * T)
        rates[0] *= 1 + u**2 / 24
    if "radical attack" in effects:
        rates[1] *= 2
    if "fall-off" in effects:
        collisions = (EFFICIENCY * gas_density(T) * np.pi * DIAMETER**2
                      * mean_speed(T, reduced))
        for i, (A, E) in enumerate(((A_ELIM, E_ELIM), (A_HOM, E_HOM))):
            rates[i] *= falloff(A * np.exp(S_OPEN / R) / collisions,
                                beta * (E + H_OPEN), MODES)
    if "T prefactor" in effects:
        rates = [r * T / 700 for r in rates]
    return np.log(sum(rates) / (1 + np.exp(-lnK)))


def local_shape(effects):
    q = 1e-3
    a, m, z = [log_corrected(beta_mid + i * q, effects) for i in (-1, 0, 1)]
    return np.array([m, (a - z) / (2 * q), (a - 2 * m + z) / q**2])


names = ["T prefactor", "heat capacity", "tunnelling", "radical attack", "fall-off"]
bare = local_shape([])
shifts = {n: local_shape([n]) - bare for n in names}
assert abs(shifts["T prefactor"][1] - R * T_mid) < 0.01
assert abs(shifts["T prefactor"][2] - (R * T_mid)**2) < 0.1
E_all, _, res_all, missing_all = line_fit(
    betas, np.array([log_corrected(x, names) for x in betas]))

theta = [populations(1 / (R * T), combined[0])[1] for T in (T_LOW, T_mid, T_HIGH)]
k_mid = np.exp(log_rate(beta_mid, combined))
closing = 1e11 * np.exp(-beta_hot * 15)
k_open_hot = np.exp(log_rate(beta_hot, channels_only))
lag = (1 - theta[2])**2 * k_open_hot / closing
wall_probability = k_mid * 2 * TUBE / mean_speed(T_mid, MASS * const.atomic_mass)
diffusion = 3 / (8 * gas_density(T_mid) * DIAMETER**2) \
    * np.sqrt(const.k * T_mid / (2 * np.pi * reduced))
wall_limit = 2.404826**2 * diffusion / TUBE**2
scatter_1K = results["both"][0] / (R * T_mid**2)
T_flat = brentq(lambda T: energy_and_curvature(1 / (R * T), combined)[1], 600, 800)
E_flat = energy_and_curvature(1 / (R * T_flat), combined)[0]
_, _, res_wide, missing_wide = line_fit(
    wide, np.array([log_rate(x, combined) for x in wide]))

print(f"Ring opening: dH {H_OPEN:.0f} kJ/mol, dS {1000*S_OPEN:.0f} J/(mol K)")
print(f"Elimination: A {A_ELIM:.0e} 1/s, E {E_ELIM:.0f} kJ/mol")
print(f"Homolysis: A {A_HOM:.0e} 1/s, E {E_HOM:.0f} kJ/mol")
print(f"Window {T_LOW:.0f}-{T_HIGH:.0f} K, {N} points, middle {T_mid:.1f} K")
print(f"Middle beta {beta_mid:.5f}, half-width {half:.5f} mol/kJ")
print("Open fraction at low, middle, high T:", *[f"{t:.4f}" for t in theta])
print(f"Homolysis share of flux at middle: {1/(1+np.exp(-np.interp(beta_mid, betas, log_ratio))):.4f}")
print(f"Observed rate, both effects, middle: {k_mid:.4f} 1/s")
for name, (E_app, c, E_fit, logA, worst, missing, ratios) in results.items():
    print(f"[{name}] E_app {E_app:.2f} kJ/mol, curvature {c:.1f} (kJ/mol)^2")
    print(f"[{name}] fitted E {E_fit:.2f} kJ/mol, log10(A s) {logA:.2f}")
    print(f"[{name}] largest residual in ln k {worst:.5f}, 1-R^2 {missing:.2e}")
    print(f"[{name}] line/true rate: 500 K {ratios[0]:.3f}, 1000 K {ratios[1]:.3f}")
print(f"[both] zero curvature at {T_flat:.1f} K, E_app there {E_flat:.2f} kJ/mol")
print(f"[both] 500-1000 K: largest residual {abs(res_wide).max():.4f}, 1-R^2 {missing_wide:.2e}")
print(f"Assumed scatter in ln k and in ln(product ratio): {SIGMA:.2f}")
print(f"[channels] curvature signal in window: {z_window:.2f} standard errors")
print(f"[channels] window for 3 standard errors: {T_need[0]:.0f}-{T_need[1]:.0f} K")
print(f"[channels] rates at its ends: {k_need[0]:.2e} and {k_need[1]:.2e} 1/s")
print(f"Curvature flagged at 5% level, scatter known: {100*caught[0]:.1f} % narrow, {100*caught[1]:.1f} % wide")
print(f"Product ratio changes across window by factor {ratio_change:.2f}")
print(f"Product-ratio slope signal: {z_products:.1f} standard errors")
print("Neglected effects on the model with both, at the middle (fall-off counts closed-form states only, which overstates it):")
print(f"Inputs: dCp {1000*DCP:.0f} J/(mol K), barrier {WAVENUMBER:.0f}i 1/cm, {PRESSURE:.0f} Torr N2")
print(f"Inputs: diameter {DIAMETER*1e9:.1f} nm, efficiency {EFFICIENCY:.1f}, {MODES} oscillators")
for n in names:
    s = shifts[n]
    factor = "" if n in ("T prefactor", "heat capacity") else f", rate x {np.exp(s[0]):.3f}"
    print(f"{n}: E {s[1]:+.2f} kJ/mol, curvature {s[2]:+.1f} (kJ/mol)^2{factor}")
print(f"All five: fitted E {E_all:.2f} kJ/mol, 1-R^2 {missing_all:.2e}")
print(f"All five: largest residual in ln k {abs(res_all).max():.5f}")
print(f"Ring closing (1e11 1/s, 15 kJ/mol) at {T_HIGH:.0f} K: {closing:.2e} 1/s")
print(f"Relative rate error from finite ring-opening speed: {lag:.1e}")
print(f"Change of ln k for 1 K temperature error: {scatter_1K:.4f}")
print(f"Wall loss equals gas rate at reaction probability {wall_probability:.1e}")
print(f"Diffusion-limited wall loss, tube radius {100*TUBE:.0f} cm: {wall_limit:.1f} 1/s")
print("no test failed")
```

Running it gives:

```
Ring opening: dH 60 kJ/mol, dS 70 J/(mol K)
Elimination: A 1e+13 1/s, E 180 kJ/mol
Homolysis: A 1e+16 1/s, E 220 kJ/mol
Window 660-740 K, 9 points, middle 697.7 K
Middle beta 0.17238, half-width 0.00985 mol/kJ
Open fraction at low, middle, high T: 0.0748 0.1274 0.2087
Homolysis share of flux at middle: 0.5031
Observed rate, both effects, middle: 0.0858 1/s
[channels] E_app 200.13 kJ/mol, curvature 400.0 (kJ/mol)^2
[channels] fitted E 200.12 kJ/mol, log10(A s) 14.81
[channels] largest residual in ln k 0.01124, 1-R^2 3.07e-05
[channels] line/true rate: 500 K 0.483, 1000 K 0.633
[pre-eq] E_app 232.35 kJ/mol, curvature -400.3 (kJ/mol)^2
[pre-eq] fitted E 232.14 kJ/mol, log10(A s) 16.01
[pre-eq] largest residual in ln k 0.01220, 1-R^2 2.37e-05
[pre-eq] line/true rate: 500 K 1.482, 1000 K 2.488
[both] E_app 252.48 kJ/mol, curvature -0.3 (kJ/mol)^2
[both] fitted E 252.27 kJ/mol, log10(A s) 17.82
[both] largest residual in ln k 0.00097, 1-R^2 1.28e-07
[both] line/true rate: 500 K 0.716, 1000 K 1.576
[both] zero curvature at 697.6 K, E_app there 252.48 kJ/mol
[both] 500-1000 K: largest residual 0.1500, 1-R^2 6.54e-05
Assumed scatter in ln k and in ln(product ratio): 0.05
[channels] curvature signal in window: 0.42 standard errors
[channels] window for 3 standard errors: 604-826 K
[channels] rates at its ends: 3.64e-03 and 1.64e+02 1/s
Curvature flagged at 5% level, scatter known: 7.0 % narrow, 85.2 % wide
Product ratio changes across window by factor 2.20
Product-ratio slope signal: 15.3 standard errors
Neglected effects on the model with both, at the middle (fall-off counts closed-form states only, which overstates it):
Inputs: dCp 20 J/(mol K), barrier 1000i 1/cm, 76 Torr N2
Inputs: diameter 0.6 nm, efficiency 0.2, 38 oscillators
T prefactor: E +5.80 kJ/mol, curvature +33.7 (kJ/mol)^2
heat capacity: E -0.04 kJ/mol, curvature +71.2 (kJ/mol)^2
tunnelling: E -2.57 kJ/mol, curvature +37.0 (kJ/mol)^2, rate x 1.088
radical attack: E +6.65 kJ/mol, curvature -45.9 (kJ/mol)^2, rate x 1.503
fall-off: E -4.94 kJ/mol, curvature -328.6 (kJ/mol)^2, rate x 0.938
All five: fitted E 256.50 kJ/mol, 1-R^2 8.47e-06
All five: largest residual in ln k 0.00902
Ring closing (1e11 1/s, 15 kJ/mol) at 740 K: 8.73e+09 1/s
Relative rate error from finite ring-opening speed: 3.5e-10
Change of ln k for 1 K temperature error: 0.0624
Wall loss equals gas rate at reaction probability 6.1e-06
Diffusion-limited wall loss, tube radius 1 cm: 11.2 1/s
no test failed
```
